# Spin-3/2 Silicon Vacancy Resonances in a Weak Perpendicular Field: test program

```python
"""
Resonance lines of a spin-3/2 silicon vacancy in a slightly tilted field.

H = D (Sz^2 - 5/4) + b Sz + p Sx, with b = g muB B_parallel and
p = g muB B_perpendicular. Result under test, at fixed b:
  3/2 <-> 1/2  : b + 2D + p^2 [3/(2(b+2D)) - 1/b]
  1/2 <-> -1/2 : b + p^2 [2/b - (3/4)(1/(b+2D) + 1/(b-2D))]
 -1/2 <-> -3/2 : b - 2D + p^2 [3/(2(b-2D)) - 1/b]
with fourth-order error, away from b = 0, b = D and b = 2D.
Energies in the example are in neV, magnetic fields in mT.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# Spin matrices from the ladder operator; basis order 3/2, 1/2, -1/2, -3/2.
m_values = np.array([1.5, 0.5, -0.5, -1.5])
S_plus = np.zeros((4, 4), dtype=complex)
for k in range(3):
    m = m_values[k + 1]
    S_plus[k, k + 1] = np.sqrt(1.5 * 2.5 - m * (m + 1))
S_minus = S_plus.conj().T
Sx = (S_plus + S_minus) / 2
Sy = (S_plus - S_minus) / 2j
Sz = np.diag(m_values).astype(complex)
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j * Sz)


def hamiltonian(D, b, p, azimuth=0.0):
    transverse = np.cos(azimuth) * Sx + np.sin(azimuth) * Sy
    return D * (Sz @ Sz - 1.25 * np.eye(4)) + b * Sz + p * transverse


def tracked_states(H):
    """Eigenpairs ordered by their largest overlap with the basis states."""
    energies, vectors = np.linalg.eigh(H)
    order = np.argmax(np.abs(vectors) ** 2, axis=1)
    assert len(set(order)) == len(order), "ambiguous state labels"
    return energies[order], vectors[:, order]


def diagonalized_lines(H):
    energies = tracked_states(H)[0]
    return energies[:-1] - energies[1:]


def level_coefficients(D, b):
    """Second-order level shifts divided by p^2."""
    outer_plus = 3 / (4 * (b + 2 * D))
    outer_minus = 3 / (4 * (b - 2 * D))
    return [outer_plus, -outer_plus + 1 / b,
            outer_minus - 1 / b, -outer_minus]


def line_coefficients(D, b):
    return np.array([
        3 / (2 * (b + 2 * D)) - 1 / b,
        2 / b - 0.75 * (1 / (b + 2 * D) + 1 / (b - 2 * D)),
        3 / (2 * (b - 2 * D)) - 1 / b])


def tilt_coefficients(D, beta):
    """Line shifts divided by angle squared, at fixed field magnitude."""
    return np.array([-3 * beta * D / (beta + 2 * D),
                     -6 * beta * D**2 / (beta**2 - 4 * D**2),
                     3 * beta * D / (beta - 2 * D)])


def quadratic_coefficient(function, step=1e-3):
    """Richardson estimate of the coefficient of x^2 for an even function."""
    origin = function(0.0)
    near = (function(step) - origin) / step**2
    far = (function(2 * step) - origin) / (2 * step)**2
    return (4 * near - far) / 3


# Symbolic test: shifted levels solve the characteristic equation to p^2.
Ds, bs, ps, e0, c2 = sp.symbols("D b p e0 c2")
root3 = sp.sqrt(3) / 2
unperturbed = [Ds + 3 * bs / 2, -Ds + bs / 2, -Ds - bs / 2, Ds - 3 * bs / 2]
H_symbolic = sp.diag(*unperturbed)
for k, element in enumerate([root3, sp.Integer(1), root3]):
    H_symbolic[k, k + 1] = H_symbolic[k + 1, k] = ps * element
determinant = sp.expand(
    ((e0 + c2 * ps**2) * sp.eye(4) - H_symbolic).det(method="berkowitz"))
second_order_part = determinant.coeff(ps, 2)
for energy, coefficient in zip(unperturbed, level_coefficients(Ds, bs)):
    residue = second_order_part.subs({e0: energy, c2: coefficient})
    assert sp.simplify(residue) == 0

# Numerical tests on all sides of the crossings and for negative D.
for D, b in [(1.0, 0.6), (1.0, 1.5), (1.0, 3.3), (-0.7, 2.0)]:
    levels = quadratic_coefficient(
        lambda x: tracked_states(hamiltonian(D, b, x))[0])
    lines = quadratic_coefficient(
        lambda x: diagonalized_lines(hamiltonian(D, b, x)))
    tilted = quadratic_coefficient(
        lambda x: diagonalized_lines(
            hamiltonian(D, b * np.cos(x), b * np.sin(x))))
    assert np.allclose(levels, level_coefficients(D, b), atol=1e-7)
    assert np.allclose(lines, line_coefficients(D, b), atol=1e-7)
    assert np.allclose(tilted, tilt_coefficients(D, b), atol=1e-7)

# Without zero-field splitting the line must be the length of the field.
bare = quadratic_coefficient(lambda x: np.sqrt(2.0**2 + x**2))
assert np.allclose(line_coefficients(0.0, 2.0), bare, atol=1e-7)

# The azimuth is irrelevant; a half turn reverses p.
reference = np.linalg.eigvalsh(hamiltonian(1.0, 3.3, 0.4))
for azimuth in (0.8, np.pi / 2, np.pi):
    rotated = np.linalg.eigvalsh(hamiltonian(1.0, 3.3, 0.4, azimuth))
    assert np.allclose(rotated, reference, atol=1e-12)


def second_order_error(p):
    D, b = 1.0, 3.3
    formula = np.array([b + 2 * D, b, b - 2 * D])
    formula = formula + p**2 * line_coefficients(D, b)
    return np.max(np.abs(diagonalized_lines(hamiltonian(D, b, p)) - formula))


error_ratio = second_order_error(0.04) / second_order_error(0.02)
assert 15 < error_ratio < 17

# Gaps at the two crossings that the perpendicular field opens.
small_p = 0.01
levels = np.linalg.eigvalsh(hamiltonian(1.0, 2.0, small_p))
assert np.isclose(levels[1] - levels[0], np.sqrt(3) * small_p, rtol=1e-3)
levels = np.linalg.eigvalsh(hamiltonian(1.0, 1.0, small_p))
assert np.isclose(levels[2] - levels[1], np.sqrt(3) * small_p**2, rtol=1e-3)


def weak_field_lines(D, b, p):
    centre = 2 * D + 3 * p**2 / (4 * D)
    half_split = np.sqrt(b**2 + 4 * p**2) / 2
    return np.sort([centre + s * 1.5 * b + t * half_split
                    for s in (-1, 1) for t in (-1, 1)])


def weak_field_diagonalized(D, b, p):
    e = np.linalg.eigvalsh(hamiltonian(D, b, p))
    return np.sort([e[i] - e[j] for i in (2, 3) for j in (0, 1)])


def weak_field_error(p):
    difference = (weak_field_lines(1.0, p / 2, p)
                  - weak_field_diagonalized(1.0, p / 2, p))
    return np.max(np.abs(difference))


weak_ratio = weak_field_error(0.02) / weak_field_error(0.01)
assert 7 < weak_ratio < 9


def double_jump_formula(D, b, p):
    return np.array([np.sqrt(3) * p * D / (b * (b + 2 * D)),
                     np.sqrt(3) * p * D / (b * abs(b - 2 * D))])


def double_jump_diagonalized(D, b, p):
    vectors = tracked_states(hamiltonian(D, b, p))[1]
    drive = np.abs(vectors.conj().T @ Sx @ vectors)
    return np.array([drive[0, 2], drive[1, 3]])


assert np.allclose(double_jump_diagonalized(1.0, 3.3, 1e-3),
                   double_jump_formula(1.0, 3.3, 1e-3), rtol=1e-4)

# Worked example: rough typical parameters of the V2 centre in 4H-SiC.
D, g = 145.0, 2.00
B_parallel, B_perpendicular = 10.0, 1.0
muB = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6
MHz_per_neV = const.e * 1e-9 / const.h / 1e6
b, p = g * muB * B_parallel, g * muB * B_perpendicular

# Atomic units: the Zeeman energy is g B / 2.
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy in eV"][0] * 1e9
field_unit = const.hbar / (const.e * bohr**2) * 1e3
assert np.isclose(g * B_parallel / field_unit / 2 * hartree, b, rtol=1e-7)

zeroth = np.array([b + 2 * D, b, b - 2 * D])
shifts = p**2 * line_coefficients(D, b)
formula_lines = zeroth + shifts
H_example = hamiltonian(D, b, p)
full_lines = diagonalized_lines(H_example)
assert np.all(np.abs(full_lines - formula_lines) < 0.05 * np.abs(shifts))

print(f"D = {D:.1f} neV, 2D = {2*D:.1f} neV, g = {g:.2f}")
print(f"2D/h = {2*D*MHz_per_neV:.2f} MHz")
print(f"B parallel = {B_parallel:.1f} mT, perp = {B_perpendicular:.1f} mT")
print(f"b = {b:.2f} neV, p = {p:.2f} neV")
print("Unperturbed levels, then second-order shifts (neV):")
base_levels = np.real(np.diag(hamiltonian(D, b, 0.0)))
level_shifts = p**2 * np.array(level_coefficients(D, b))
for m, energy, shift in zip(m_values, base_levels, level_shifts):
    print(f"  m = {m:+.1f}: {energy:.2f}, {shift:+.3f}")
names = ["3/2 <-> 1/2", "1/2 <-> -1/2", "-1/2 <-> -3/2"]
print("Lines: zeroth, shift, second order, diagonalized (neV):")
for i, name in enumerate(names):
    print(f"  {name}: {zeroth[i]:.2f}, {shifts[i]:+.3f}, "
          f"{formula_lines[i]:.3f}, {full_lines[i]:.3f}")
print("Main results, frequency and perpendicular shift (MHz):")
for i, name in enumerate(names):
    print(f"  {name}: {formula_lines[i]*MHz_per_neV:.2f}, "
          f"{shifts[i]*MHz_per_neV:+.3f}")
print(f"Largest error of second order = "
      f"{np.max(np.abs(full_lines-formula_lines)):.3f} neV")

angle = np.deg2rad(5.0)
tilt_shift = tilt_coefficients(D, b) * angle**2
tilt_full = diagonalized_lines(
    hamiltonian(D, b * np.cos(angle), b * np.sin(angle))) - zeroth
assert np.all(np.abs(tilt_full - tilt_shift) < 0.2 * np.abs(tilt_shift))
print(f"Tilt {np.rad2deg(angle):.1f} deg at fixed {B_parallel:.1f} mT: "
      "formula, diagonalized (neV)")
for i, name in enumerate(names):
    print(f"  {name}: {tilt_shift[i]:+.3f}, {tilt_full[i]:+.3f}")

B_weak = 0.1
p_weak = g * muB * B_weak
print(f"Crossing fields: b=D at {D/(g*muB):.3f} mT, "
      f"b=2D at {2*D/(g*muB):.3f} mT")
print(f"For B perp = {B_weak:.1f} mT, p = {p_weak:.3f} neV:")
print(f"  gap at b=D: {np.sqrt(3)*p_weak**2/D:.3f} neV")
print(f"  gap at b=2D: {np.sqrt(3)*p_weak:.3f} neV")
weak_formula = weak_field_lines(D, 0.0, p_weak)
weak_full = weak_field_diagonalized(D, 0.0, p_weak)
assert np.allclose(weak_formula, weak_full, atol=0.2)
print("  b=0 lines, formula (neV):",
      " ".join(f"{x:.3f}" for x in weak_formula))
print("  b=0 lines, diagonalized (neV):",
      " ".join(f"{x:.3f}" for x in weak_full))
jumps = double_jump_diagonalized(D, b, p)
jump_formula = double_jump_formula(D, b, p)
assert np.allclose(jumps, jump_formula, rtol=0.15)
print("Delta m = 2 amplitudes, formula:",
      " ".join(f"{x:.4f}" for x in jump_formula))
print("Delta m = 2 amplitudes, diagonalized:",
      " ".join(f"{x:.4f}" for x in jumps))


def largest_change(extra):
    return np.max(np.abs(diagonalized_lines(H_example + extra) - full_lines))


# Neglected effects, each added to the full Hamiltonian of the example.
E_trial, dg_trial, trigonal_trial, drift = 5.0, 0.001, 0.01, 0.01
strain_term = E_trial * (Sx @ Sx - Sy @ Sy)
g_term = dg_trial * muB * B_parallel * Sz
cubic = (np.linalg.matrix_power(S_plus, 3)
         - np.linalg.matrix_power(S_minus, 3)) / 4j
trigonal_term = trigonal_trial * muB * B_parallel * cubic
drift_term = drift * D * (Sz @ Sz - 1.25 * np.eye(4))
print("Neglected effects, largest line change (neV):")
print(f"  transverse splitting E = {E_trial:.1f} neV: "
      f"{largest_change(strain_term):.3f}")
print(f"  axial g change {dg_trial:.3f}: {largest_change(g_term):.3f}")
print(f"  trigonal Zeeman coefficient {trigonal_trial:.2f}: "
      f"{largest_change(trigonal_term):.4f}")
print(f"  D drift of {100*drift:.0f} percent: "
      f"{largest_change(drift_term):.3f}")

# One silicon-29 neighbour with isotropic coupling; nuclear spin 1/2.
A_hyperfine = 36.0
nuclear = [np.array([[0, 1], [1, 0]]) / 2,
           np.array([[0, -1j], [1j, 0]]) / 2,
           np.array([[1, 0], [0, -1]]) / 2]
H_nuclear = np.kron(H_example, np.eye(2)).astype(complex)
for electron_part, nuclear_part in zip([Sx, Sy, Sz], nuclear):
    H_nuclear += A_hyperfine * np.kron(electron_part, nuclear_part)
joint = tracked_states(H_nuclear)[0].reshape(4, 2)
displacement = joint[:-1] - joint[1:] - full_lines[:, None]
assert np.allclose(np.abs(displacement), A_hyperfine / 2, rtol=0.2)
assert np.min(np.abs(displacement)) > np.max(np.abs(shifts))
print(f"  hyperfine A = {A_hyperfine:.1f} neV: "
      f"{np.min(np.abs(displacement)):.2f} to "
      f"{np.max(np.abs(displacement)):.2f}")
abundance, sites = 0.047, 12
print(f"Si-29 fraction {abundance:.3f}, {sites} sites: "
      f"none present in {(1-abundance)**sites:.3f} of centres")
temperature = 300.0
kT = const.k * temperature / const.e * 1e9
print(f"b/kT at {temperature:.0f} K = {b/kT:.2e}")
print("checks complete")
```

Output:

```
D = 145.0 neV, 2D = 290.0 neV, g = 2.00
2D/h = 70.12 MHz
B parallel = 10.0 mT, perp = 1.0 mT
b = 1157.68 neV, p = 115.77 neV
Unperturbed levels, then second-order shifts (neV):
  m = +1.5: 1881.51, +6.943
  m = +0.5: 433.84, +4.633
  m = -0.5: -723.84, +0.008
  m = -1.5: -1591.51, -11.585
Lines: zeroth, shift, second order, diagonalized (neV):
  3/2 <-> 1/2: 1447.68, +2.310, 1449.986, 1449.996
  1/2 <-> -1/2: 1157.68, +4.626, 1162.302, 1162.321
  -1/2 <-> -3/2: 867.68, +11.592, 879.269, 879.165
Main results, frequency and perpendicular shift (MHz):
  3/2 <-> 1/2: 350.61, +0.559
  1/2 <-> -1/2: 281.04, +1.118
  -1/2 <-> -3/2: 212.61, +2.803
Largest error of second order = 0.103 neV
Tilt 5.0 deg at fixed 10.0 mT: formula, diagonalized (neV)
  3/2 <-> 1/2: -2.649, -2.646
  1/2 <-> -1/2: -0.885, -0.874
  -1/2 <-> -3/2: +4.420, +4.396
Crossing fields: b=D at 1.253 mT, b=2D at 2.505 mT
For B perp = 0.1 mT, p = 11.577 neV:
  gap at b=D: 1.601 neV
  gap at b=2D: 20.052 neV
  b=0 lines, formula (neV): 279.116 279.116 302.270 302.270
  b=0 lines, diagonalized (neV): 279.117 279.144 302.243 302.270
Delta m = 2 amplitudes, formula: 0.0173 0.0289
Delta m = 2 amplitudes, diagonalized: 0.0172 0.0283
Neglected effects, largest line change (neV):
  transverse splitting E = 5.0 neV: 0.234
  axial g change 0.001: 0.579
  trigonal Zeeman coefficient 0.01: 0.0214
  D drift of 1 percent: 2.872
  hyperfine A = 36.0 neV: 16.89 to 18.66
Si-29 fraction 0.047, 12 sites: none present in 0.561 of centres
b/kT at 300 K = 4.48e-05
checks complete
```
